# Electron affinity of NH2 with and without diffuse basis functions: a numerical check

```python
"""
Result under test: omitting diffuse functions lowers the CCSD(T) electron
affinity A = E(NH2) - E(NH2-) because it raises the anion energy more than
the radical energy. Positive A means a bound anion.
HF: mean field; CCSD(T): coupled cluster with perturbative triples.
r: N-H distance; theta: H-N-H angle. Internal units: hartree and bohr.
Integrals are density-fitted. Correlation uses a natural-orbital space
shared by both species, with an MP2 correction for the omitted orbitals.
"""
import os
os.environ["OMP_NUM_THREADS"] = "1"
os.environ["OPENBLAS_NUM_THREADS"] = "1"
from functools import partial
from itertools import combinations
import numpy as np
from scipy import constants
from pyscf import gto, scf, mp, cc, ao2mo, mcscf, lib

print = partial(print, flush=True)
lib.num_threads(1)
EV = constants.value("Hartree energy in eV")
BOHR = constants.value("Bohr radius") / constants.angstrom
R0, THETA0 = 1.03 / BOHR, np.deg2rad(103.0)
AUXILIARY = "aug-cc-pvtz-jkfit"
LARGE_SPACE = 50


def atoms(r1, r2, theta):
    s, c = np.sin(theta / 2), np.cos(theta / 2)
    return [("N", (0.0, 0.0, 0.0)), ("H", (0.0, r1*s, r1*c)),
            ("H", (0.0, -r2*s, r2*c))]


def mean_fields(basis, fitted=True):
    """Return UHF radical and RHF anion, sharing their integrals."""
    args = dict(atom=atoms(R0, R0, THETA0), unit="Bohr", basis=basis, verbose=0)
    anion = scf.RHF(gto.M(charge=-1, spin=0, **args))
    radical = scf.UHF(gto.M(charge=0, spin=1, **args))
    if fitted:
        anion = anion.density_fit(auxbasis=AUXILIARY)
        radical = radical.density_fit(auxbasis=AUXILIARY)
    for mf in (anion, radical):
        mf.conv_tol, mf.chkfile = 1e-10, None
    anion.kernel()
    if fitted:
        radical.with_df = anion.with_df
    else:
        radical._eri = anion._eri
    c = anion.mo_coeff
    # Remove one beta electron from the highest anion orbital.
    radical.kernel(np.array([c[:, :n] @ c[:, :n].T for n in (5, 4)]))
    assert anion.converged and radical.converged
    return radical, anion


def spin_orbitals(mf):
    """Coefficients, energies and occupied counts for both spins."""
    c, e, n = np.array(mf.mo_coeff), np.array(mf.mo_energy), np.array(mf.mo_occ)
    if c.ndim == 2:
        c, e, n = np.array([c, c]), np.array([e, e]), np.array([n, n])
    return c, e, [int(np.count_nonzero(x > 0)) for x in n]


def mp2_density(mf, factors):
    """Frozen-core MP2 energy and spin-summed virtual density."""
    c, e, nocc = spin_orbitals(mf)
    b = [np.einsum("qmn,mi,na->qia", factors, c[s][:, 1:nocc[s]],
                   c[s][:, nocc[s]:], optimize=True) for s in (0, 1)]
    gap = [e[s][1:nocc[s], None] - e[s][None, nocc[s]:] for s in (0, 1)]
    density = [np.zeros((x.shape[2], x.shape[2])) for x in b]
    energy = 0.0
    for s in (0, 1):
        g = np.einsum("qia,qjb->iajb", b[s], b[s], optimize=True)
        g = g - g.transpose(0, 3, 2, 1)
        t = g / (gap[s][:, :, None, None] + gap[s][None, None])
        energy += 0.25 * np.sum(t*g)
        density[s] += 0.5*np.einsum("iajc,ibjc->ab", t, t, optimize=True)
    g = np.einsum("qia,qjb->iajb", b[0], b[1], optimize=True)
    t = g / (gap[0][:, :, None, None] + gap[1][None, None])
    energy += np.sum(t*g)
    density[0] += np.einsum("iajc,ibjc->ab", t, t, optimize=True)
    density[1] += np.einsum("icja,icjb->ab", t, t, optimize=True)
    total = sum(c[s][:, nocc[s]:] @ density[s] @ c[s][:, nocc[s]:].T
                for s in (0, 1))
    return energy, total


def unrestricted_triples(mf, solver):
    """Explicit sum over occupied triples, in separate spin blocks."""
    t1, (taa, tab, tbb) = solver.t1, solver.t2
    mask = solver.get_frozen_mask()
    coeff = [solver.mo_coeff[s][:, mask[s]] for s in (0, 1)]
    no = [t1[s].shape[0] for s in (0, 1)]
    nv = [t1[s].shape[1] for s in (0, 1)]
    fock = mf.get_fock()
    eps = [np.diag(coeff[s].T @ fock[s] @ coeff[s]) for s in (0, 1)]
    g = {}
    for s in (0, 1):
        for u in (0, 1):
            co, cv, ca = coeff[s][:, :no[s]], coeff[s][:, no[s]:], coeff[u]
            g[s, u] = ao2mo.general(
                mf._eri, (co, cv, ca, ca), compact=False
            ).reshape(no[s], nv[s], ca.shape[1], ca.shape[1])

    def amplitude(si, i, sj, j, sa, sb):
        if si == sj:
            return (taa, tbb)[si][i, j] if sa == sb == si else None
        if sa == sb:
            return None
        block = tab[i, j] if si == 0 else tab[j, i]
        sign = 1 if si == sa else -1
        return sign * (block if sa == 0 else block.T)

    cache = {}

    def three_virtual(si, i, se, sb, sc):
        key = (si, i, se, sb, sc)
        if key not in cache:
            value = None
            if si == sc and se == sb:
                value = g[si, se][i][:, no[se]:, no[se]:].transpose(1, 2, 0)
            if si == sb and se == sc:
                part = g[si, se][i][:, no[se]:, no[se]:].transpose(1, 0, 2)
                value = -part if value is None else value - part
            cache[key] = None if value is None else np.ascontiguousarray(value)
        return cache[key]

    cycles = ((0, 1, 2), (1, 2, 0), (2, 0, 1))
    energy = 0.0
    for spins in ((0, 0, 0), (1, 1, 1), (0, 0, 1), (1, 1, 0)):
        same = spins[0] == spins[2]
        if same:
            triples = list(combinations(range(no[spins[0]]), 3))
        else:
            triples = [(i, j, k) for i, j in combinations(range(no[spins[0]]), 2)
                       for k in range(no[spins[2]])]
        ev = [eps[s][no[s]:] for s in spins]
        virtual_sum = (ev[0][:, None, None] + ev[1][None, :, None]
                       + ev[2][None, None, :])
        for triple in triples:
            connected = np.zeros([nv[s] for s in spins])
            disconnected = np.zeros_like(connected)
            for p in cycles:
                i, j, k = [triple[x] for x in p]
                si, sj, sk = [spins[x] for x in p]
                for q in cycles:
                    sa, sb, sc = [spins[x] for x in q]
                    shape = (nv[sa], nv[sb], nv[sc])
                    order = np.argsort(q)
                    term = np.zeros(shape)
                    for se in (0, 1):
                        amp = amplitude(sj, j, sk, k, sa, se)
                        vint = three_virtual(si, i, se, sb, sc)
                        if amp is not None and vint is not None:
                            term += (amp @ vint.reshape(nv[se], -1)).reshape(shape)
                    for sm in (0, 1):
                        if amplitude(si, i, sm, 0, sb, sc) is None:
                            continue
                        oint = np.zeros((nv[sa], no[sm]))
                        if sk == sa and sm == sj:
                            oint += g[sk, sm][k, :, :no[sm], j]
                        if sj == sa and sm == sk:
                            oint -= g[sj, sm][j, :, :no[sm], k]
                        amps = np.array([amplitude(si, i, sm, m, sb, sc)
                                         for m in range(no[sm])])
                        term -= (oint @ amps.reshape(no[sm], -1)).reshape(shape)
                    connected += term.transpose(order)
                    if si == sa:
                        pair = np.zeros((nv[sb], nv[sc]))
                        if sj == sb and sk == sc:
                            pair += g[sj, sk][j, :, k, no[sk]:]
                        if sj == sc and sk == sb:
                            pair -= g[sj, sk][j, :, k, no[sk]:].T
                        term = t1[si][i][:, None, None] * pair[None, :, :]
                        disconnected += term.transpose(order)
            occupied_sum = sum(eps[s][i] for s, i in zip(spins, triple))
            weight = 1/6 if same else 1/2
            energy += weight * np.sum(connected * (connected + disconnected)
                                      / (occupied_sum - virtual_sum))
    return energy


def correlate(mf, check_triples=False):
    """Return HF, CCSD and triples energies, and the MP2 energy."""
    solver = cc.CCSD(mf, frozen=1)
    solver.conv_tol, solver.conv_tol_normt = 1e-6, 1e-4
    eris = solver.ao2mo(solver.mo_coeff)
    mp2, t1, t2 = solver.init_amps(eris)
    solver.kernel(t1, t2, eris)
    assert solver.converged
    if np.ndim(mf.mo_coeff) == 3:
        triples = unrestricted_triples(mf, solver)
        if check_triples:
            assert abs(triples - solver.ccsd_t(eris=eris)) < 1e-7
    else:
        triples = solver.ccsd_t(eris=eris)
    return np.array([mf.e_tot, solver.e_corr, triples]), mp2


def correlated_pair(pair, size=None, cutoff=None):
    """CCSD(T) parts in a common space chosen by size or occupation."""
    anion = pair[1]
    factors = lib.unpack_tril(np.asarray(anion.with_df._cderi))
    overlap, x = anion.get_ovlp(), anion.mo_coeff
    mp2_full, densities, occupied = [], [], []
    for mf in pair:
        energy, density = mp2_density(mf, factors)
        mp2_full.append(energy)
        densities.append(density)
        c, _, nocc = spin_orbitals(mf)
        occupied += [x.T @ overlap @ c[s][:, :nocc[s]] for s in (0, 1)]
    u, singular, _ = np.linalg.svd(np.hstack(occupied))
    rank = int(np.count_nonzero(singular > 1e-4))
    span, rest = u[:, :rank], u[:, rank:]
    density = x.T @ overlap @ (0.5*sum(densities)) @ overlap @ x
    values, vectors = np.linalg.eigh(rest.T @ density @ rest)
    values, vectors = values[::-1], vectors[:, ::-1]
    if size is not None:
        count = size - rank
    elif cutoff is not None:
        count = int(np.count_nonzero(values >= cutoff))
    else:
        count = len(values)
    space = x @ np.hstack([span, rest @ vectors[:, :count]])
    n = space.shape[1]
    small_factors = np.einsum("qmn,mi,nj->qij", factors, space, space,
                              optimize=True)
    packed = lib.pack_tril(np.ascontiguousarray(small_factors))
    eri = ao2mo.restore(8, packed.T @ packed, n)
    core = space.T @ anion.get_hcore() @ space
    parts = []
    for full, mp2 in zip(pair, mp2_full):
        unrestricted = np.ndim(full.mo_coeff) == 3
        mf = (scf.UHF if unrestricted else scf.RHF)(full.mol)
        mf.conv_tol, mf.chkfile, mf._eri = 1e-10, None, eri
        mf.get_hcore = lambda *args: core
        mf.get_ovlp = lambda *args: np.eye(n)
        projector = space.T @ overlap
        mf.kernel(projector @ np.asarray(full.make_rdm1()) @ projector.T)
        assert mf.converged and abs(mf.e_tot - full.e_tot) < 1e-6
        energies, mp2_small = correlate(mf)
        if count == len(values):
            assert abs(mp2 - mp2_small) < 1e-6
        parts.append(np.append(energies, mp2 - mp2_small))
    return np.array(parts), n, values[count-1], mp2_full


def added_second_moment(radical, anion):
    r2 = anion.mol.intor("int1e_r2")
    difference = (np.asarray(anion.make_rdm1())
                  - np.asarray(radical.make_rdm1()).sum(axis=0))
    return np.einsum("ij,ji", r2, difference)


def smallest_p(mol):
    return min(np.min(mol.bas_exp(i)) for i in range(mol.nbas)
               if mol.bas_atom(i) == 0 and mol.bas_angular(i) == 1)


def report(name, pair, parts, size):
    ea = (parts[0] - parts[1]) * EV
    print(f"{name}: basis functions {pair[0].mol.nao}, correlated space {size}")
    print(f"{name}: smallest N p exponent {smallest_p(pair[0].mol):.5f} bohr^-2")
    for species, values in zip(("NH2", "NH2-"), parts):
        print(f"{name}: {species} HF energy {values[0]:.6f} hartree")
        print(f"{name}: {species} CCSD(T) energy {values.sum():.6f} hartree")
    print(f"{name}: affinity HF part {ea[0]:.4f} eV")
    print(f"{name}: affinity CCSD correlation part {ea[1]:.4f} eV")
    print(f"{name}: affinity triples part {ea[2]:.4f} eV")
    print(f"{name}: affinity MP2 truncation correction {ea[3]:.4f} eV")
    print(f"{name}: total affinity {ea.sum():.4f} eV")
    return ea


print(f"Common N-H distance: {R0*BOHR:.3f} angstrom")
print(f"Common H-N-H angle: {np.rad2deg(THETA0):.1f} degrees")

# Full CI in a deliberately small basis checks both electron counts.
small = mean_fields({"N": "6-31g", "H": "sto-3g"}, fitted=False)
small_cc = [correlate(mf, check_triples=(i == 0))[0].sum()
            for i, mf in enumerate(small)]
rohf = scf.ROHF(small[0].mol)
rohf.conv_tol, rohf.chkfile = 1e-10, None
rohf.kernel()
ncas = small[1].mo_coeff.shape[1] - 1
small_fci = [mcscf.CASCI(rohf, ncas, (4, 3)).kernel()[0],
             mcscf.CASCI(small[1], ncas, (4, 4)).kernel()[0]]
ea_small_cc = (small_cc[0] - small_cc[1]) * EV
ea_small_fci = (small_fci[0] - small_fci[1]) * EV
assert abs(ea_small_cc - ea_small_fci) < 0.05
print(f"Small-basis CCSD(T) affinity: {ea_small_cc:.4f} eV")
print(f"Small-basis full-CI affinity: {ea_small_fci:.4f} eV")

atz = mean_fields("aug-cc-pvtz")
atz_parts, atz_size, cutoff, _ = correlated_pair(atz, size=LARGE_SPACE)
print(f"Smallest retained natural occupation: {cutoff:.3e} electrons")
ea_atz_parts = report("aug-cc-pVTZ", atz, atz_parts, atz_size)
tz = mean_fields("cc-pvtz")
tz_parts, tz_size, _, _ = correlated_pair(tz, cutoff=cutoff)
ea_tz_parts = report("cc-pVTZ", tz, tz_parts, tz_size)
ea_tz, ea_atz = ea_tz_parts.sum(), ea_atz_parts.sum()

# The smaller diffuse basis tests fitting, truncation and the claimed cause.
dz = mean_fields("aug-cc-pvdz")
dz_full, dz_size, _, dz_mp2 = correlated_pair(dz)
dz_cut, dz_cut_size, _, _ = correlated_pair(dz, cutoff=cutoff)
assert dz_cut_size < dz_size
dz_ea_parts = (dz_full[0] - dz_full[1]) * EV
ea_dz = dz_ea_parts.sum()
truncation_shift = (dz_cut[0] - dz_cut[1]).sum() * EV - ea_dz
assert abs(truncation_shift) < 0.04
exact = mean_fields("aug-cc-pvdz", fitted=False)
exact_mp2 = [mf.e_tot + mp.MP2(mf, frozen=1).kernel()[0] for mf in exact]
fitted_mp2 = [mf.e_tot + e for mf, e in zip(dz, dz_mp2)]
fitting_shift = (fitted_mp2[0]-fitted_mp2[1]-exact_mp2[0]+exact_mp2[1])*EV
assert abs(fitting_shift) < 0.01
print(f"aug-cc-pVDZ: basis functions {dz[0].mol.nao}, truncated space {dz_cut_size}")
print(f"aug-cc-pVDZ: untruncated affinity {ea_dz:.4f} eV")
print(f"Truncation shift tested in aug-cc-pVDZ: {truncation_shift:.4f} eV")
print(f"MP2 affinity shift from integral fitting: {fitting_shift:.5f} eV")

lowering = (tz_parts.sum(axis=1) - atz_parts.sum(axis=1)) * EV
hf_lowering = (tz_parts[:, 0] - atz_parts[:, 0]) * EV
moments = [added_second_moment(*pair) for pair in (tz, atz)]
assert np.all(hf_lowering > 0)
assert lowering[1] > 2 * lowering[0]
assert ea_atz > 0 and ea_atz - ea_tz > 0.2
assert dz[0].mol.nao < tz[0].mol.nao and ea_dz > ea_tz
assert moments[1] > moments[0] > 0
spin_square = atz[0].spin_square()[0]
assert abs(spin_square - 0.75) < 0.03
corr_dz, corr_tz = dz_ea_parts[1:].sum(), ea_atz_parts[1:].sum()
basis_shift = (27*corr_tz - 8*corr_dz)/19 - corr_tz
decay_length = BOHR / np.sqrt(2*ea_atz/EV)
print(f"Affinity increase from diffuse functions: {ea_atz-ea_tz:.4f} eV")
print(f"HF lowering, radical and anion: {hf_lowering[0]:.4f}, {hf_lowering[1]:.4f} eV")
print(f"CCSD(T) lowering, radical and anion: {lowering[0]:.4f}, {lowering[1]:.4f} eV")
print(f"Added-charge rms radius, cc-pVTZ: {np.sqrt(moments[0])*BOHR:.3f} angstrom")
print(f"Added-charge rms radius, aug-cc-pVTZ: {np.sqrt(moments[1])*BOHR:.3f} angstrom")
print(f"Amplitude decay length from final affinity: {decay_length:.3f} angstrom")
print(f"Radical UHF spin square: {spin_square:.4f} hbar^2")
print(f"Estimated remaining correlation-basis shift: {basis_shift:.4f} eV")

saved_density = {}


def mp2_energy(charge, q):
    mol = gto.M(atom=atoms(*q), unit="Bohr", basis="6-31++g**",
                charge=charge, spin=1 if charge == 0 else 0, verbose=0)
    mf = scf.UHF(mol) if charge == 0 else scf.RHF(mol)
    mf.conv_tol, mf.chkfile = 1e-10, None
    mf.kernel(saved_density.get(charge))
    assert mf.converged
    saved_density[charge] = np.asarray(mf.make_rdm1())
    return mf.e_tot + mp.MP2(mf, frozen=1).kernel()[0]


def internal_coordinates(x):
    x = x.reshape(3, 3)
    a, b = x[1] - x[0], x[2] - x[0]
    ra, rb = np.linalg.norm(a), np.linalg.norm(b)
    return np.array([ra, rb, np.arccos(np.dot(a, b) / (ra*rb))])


def nuclear_motion(charge):
    q0, h = np.array([R0, R0, THETA0]), np.array([0.03, 0.03, 0.04])

    def e(*steps):
        return mp2_energy(charge, q0 + h*np.array(steps))

    e0 = e(0, 0, 0)
    rp, rm = e(1, 0, 0), e(-1, 0, 0)
    ap, am = e(0, 0, 1), e(0, 0, -1)
    gr, ga = (rp-rm)/(2*h[0]), (ap-am)/(2*h[2])
    frr, faa = (rp+rm-2*e0)/h[0]**2, (ap+am-2*e0)/h[2]**2
    fr12 = (e(1, 1, 0)+e(-1, -1, 0)-2*rp-2*rm+2*e0)/(2*h[0]**2)
    fra = (e(1, 0, 1)+e(-1, 0, -1)-rp-rm-ap-am+2*e0)/(2*h[0]*h[2])
    gradient = np.array([gr, gr, ga])
    hessian = np.array([[frr, fr12, fra], [fr12, frr, fra], [fra, fra, faa]])
    shift = -np.linalg.solve(hessian, gradient)
    relaxation = -0.5 * gradient @ shift
    assert abs(mp2_energy(charge, q0+shift) - (e0-relaxation)) < 2e-5
    x = np.array([v for _, xyz in atoms(*q0) for v in xyz])
    jac = np.array([(internal_coordinates(x+d)-internal_coordinates(x-d))/2e-4
                    for d in np.eye(9)*1e-4]).T
    mass = np.repeat(tz[0].mol.atom_mass_list(), 3)
    mass = mass * constants.atomic_mass / constants.electron_mass
    omega2 = np.linalg.eigvals((jac/mass) @ jac.T @ hessian)
    assert np.max(abs(np.imag(omega2))) < 1e-10 and np.min(np.real(omega2)) > 0
    zero_point = 0.5 * np.sum(np.sqrt(np.real(omega2)))
    return q0 + shift, relaxation*EV, zero_point*EV


motion = [nuclear_motion(charge) for charge in (0, -1)]
for name, (q, relax, zpe) in zip(("NH2", "NH2-"), motion):
    print(f"{name}: MP2 distance {q[0]*BOHR:.4f} angstrom, angle {np.rad2deg(q[2]):.2f} degrees")
    print(f"{name}: relaxation {relax:.5f} eV, zero-point energy with common-geometry force constants {zpe:.4f} eV")
relax_change = motion[1][1] - motion[0][1]
zpe_change = motion[0][2] - motion[1][2]
print(f"Affinity change from geometry relaxation: {relax_change:.5f} eV")
print(f"Zero-point affinity change with common-geometry force constants, not those at each minimum: {zpe_change:.4f} eV")
print(f"Affinity with relaxation and this common-geometry zero-point change: {ea_atz+relax_change+zpe_change:.4f} eV")
print("tests ok")
```

Output:

```
Common N-H distance: 1.030 angstrom
Common H-N-H angle: 103.0 degrees
Small-basis CCSD(T) affinity: -1.5849 eV
Small-basis full-CI affinity: -1.5829 eV
Smallest retained natural occupation: 8.324e-05 electrons
aug-cc-pVTZ: basis functions 92, correlated space 50
aug-cc-pVTZ: smallest N p exponent 0.04910 bohr^-2
aug-cc-pVTZ: NH2 HF energy -55.587720 hartree
aug-cc-pVTZ: NH2 CCSD(T) energy -55.801016 hartree
aug-cc-pVTZ: NH2- HF energy -55.548309 hartree
aug-cc-pVTZ: NH2- CCSD(T) energy -55.825521 hartree
aug-cc-pVTZ: affinity HF part -1.0724 eV
aug-cc-pVTZ: affinity CCSD correlation part 1.5460 eV
aug-cc-pVTZ: affinity triples part 0.1523 eV
aug-cc-pVTZ: affinity MP2 truncation correction 0.0409 eV
aug-cc-pVTZ: total affinity 0.6668 eV
cc-pVTZ: basis functions 58, correlated space 41
cc-pVTZ: smallest N p exponent 0.17250 bohr^-2
cc-pVTZ: NH2 HF energy -55.585687 hartree
cc-pVTZ: NH2 CCSD(T) energy -55.794592 hartree
cc-pVTZ: NH2- HF energy -55.521111 hartree
cc-pVTZ: NH2- CCSD(T) energy -55.780935 hartree
cc-pVTZ: affinity HF part -1.7572 eV
cc-pVTZ: affinity CCSD correlation part 1.2785 eV
cc-pVTZ: affinity triples part 0.0771 eV
cc-pVTZ: affinity MP2 truncation correction 0.0300 eV
cc-pVTZ: total affinity -0.3716 eV
aug-cc-pVDZ: basis functions 41, truncated space 34
aug-cc-pVDZ: untruncated affinity 0.5383 eV
Truncation shift tested in aug-cc-pVDZ: -0.0020 eV
MP2 affinity shift from integral fitting: 0.00006 eV
Affinity increase from diffuse functions: 1.0384 eV
HF lowering, radical and anion: 0.0553, 0.7401 eV
CCSD(T) lowering, radical and anion: 0.1748, 1.2132 eV
Added-charge rms radius, cc-pVTZ: 1.474 angstrom
Added-charge rms radius, aug-cc-pVTZ: 1.800 angstrom
Amplitude decay length from final affinity: 2.390 angstrom
Radical UHF spin square: 0.7598 hbar^2
Estimated remaining correlation-basis shift: 0.0589 eV
NH2: MP2 distance 1.0245 angstrom, angle 103.99 degrees
NH2: relaxation 0.00162 eV, zero-point energy with common-geometry force constants 0.5287 eV
NH2-: MP2 distance 1.0308 angstrom, angle 103.05 degrees
NH2-: relaxation 0.00003 eV, zero-point energy with common-geometry force constants 0.5192 eV
Affinity change from geometry relaxation: -0.00159 eV
Zero-point affinity change with common-geometry force constants, not those at each minimum: 0.0095 eV
Affinity with relaxation and this common-geometry zero-point change: 0.6747 eV
tests ok
```
